**Forbidden directions in the tearing of an anisotropic sheet**

The program examines the rule that no force vector $\mathbf F$ can select a crack direction with $\Gamma+\Gamma''<0$, where $\Gamma(\theta)$ is the fracture energy and the energy release is $\mathbf F\cdot\mathbf t(\theta)$, with $\mathbf t$ the unit vector along the crack. It asserts that folding the flaps in three dimensions reaches the shortest-path grip separation for three tip positions where this path does not wrap round the old tip, and that finite differences of this separation reproduce the projection law for kinks inside the angle $\alpha$ of the load lines. Further assertions cover the integral formula for the energy lacking in rival directions and the curvature of the polar curve $1/\Gamma$. A scan over force directions for a general $\Gamma$ finds no local selection with $\Gamma+\Gamma''<0$, within the resolution of the angular grid. For $\Gamma=\Gamma_0(1-a\cos2\theta)$ with $a=0.6$, the formulas give a local limit of 61.87° and a global limit of 35.26°; the scans give 61.35° and 35.30°, within the asserted grid tolerances. Linear programming confirms that a faceted path with mean direction 75° costs 13.384 kJ/m², less than the 15.196 kJ/m² of the straight path. For a 50 µm film notched along its toughest direction, the output shows a kink of about 54.7° at a pull of 0.693 N, against 0.800 N for straight tearing. The program also estimates bending, stretching, flap weight and the turn of the force over a process zone.

## Program and output

```python
"""Tearing of an anisotropic thin sheet.
Result under test: if the energy release per unit area is G = F.t(theta), with F
independent of the crack direction t, then no F selects a direction with
S = Gamma + Gamma'' < 0.
theta: material angle from the easy tearing direction; Gamma: fracture energy;
F = Gamma t + Gamma' n: force vector (per thickness) that balances direction theta;
W(phi) = Gamma(phi) - F.t(phi): energy still lacking in a rival direction phi;
P: pull on each flap; alpha: angle between each load line and the notch line;
kink: angle between the new crack increment and the notch.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import linprog
from scipy.spatial.transform import Rotation

# Rough, round parameters in the regime of oriented polypropylene film
thickness = 50e-6        # m
gamma0 = 10.0            # kJ/m2
aniso = 0.6
grip_distance = 0.100    # m
alpha = np.radians(60)
young, poisson = 2e9, 0.3
yield_stress = 100e6     # Pa
density = 900.0          # kg/m3
flap_width = 0.100       # m
band_width = 1e-3        # m, band carrying the pull in the stretching estimate only

film = [(0, gamma0, 0.0), (2, -gamma0 * aniso, 0.0)]
general = [(0, 1.0, 0.0), (1, 0.15, -0.3), (2, 0.20, 1.0),
           (3, 0.08, -0.7), (4, 0.03, 0.0)]


def gam(th, terms, order=0):
    """Fracture energy as a cosine series, or its derivative of given order."""
    th = np.asarray(th, dtype=float)
    return sum(c * float(n)**order * np.cos(n * th + p + order * np.pi / 2)
               for n, c, p in terms)


def stiff(th, terms):
    return gam(th, terms) + gam(th, terms, 2)


def unit(th):
    return np.array([np.cos(th), np.sin(th)])


def balance_force(th, terms):
    normal = np.array([-np.sin(th), np.cos(th)])
    return gam(th, terms) * unit(th) + gam(th, terms, 1) * normal


def lacking(phi, th, terms):
    force = balance_force(th, terms)
    return gam(phi, terms) - force[0] * np.cos(phi) - force[1] * np.sin(phi)


# ---- Mechanics of the pulled flaps: notch along +x, old tip at the origin
grip_a = grip_distance * unit(np.pi - alpha)
grip_b = grip_distance * unit(-np.pi + alpha)
old_tip = np.zeros(2)


def cross2(u, v):
    return u[0] * v[1] - u[1] * v[0]


def leg_length(grip, tip, side):
    """Shortest path from grip to tip staying inside its own flap."""
    turn = cross2(tip - grip, old_tip - grip)
    if side * turn > 1e-16:      # chord would cross the crack: wrap round old tip
        return np.linalg.norm(tip) + np.linalg.norm(grip)
    return np.linalg.norm(tip - grip)


def separation(tip):
    return leg_length(grip_a, tip, 1) + leg_length(grip_b, tip, -1)


def release_per_pull(kink, step=1e-7):
    return (separation(step * unit(kink)) - separation(old_tip)) / step


def folded_separation(tip):
    """Largest 3D grip distance found by folding both flaps about creases."""
    ends = []
    for grip, quarter in ((grip_a, -np.pi / 2), (grip_b, np.pi / 2)):
        arm = grip - tip
        crease = unit(np.arctan2(arm[1], arm[0]) + quarter)
        angles = np.linspace(0, np.pi, 61)
        rot = Rotation.from_rotvec(np.outer(angles, [crease[0], crease[1], 0]))
        ends.append(rot.apply([arm[0], arm[1], 0]))
    return np.linalg.norm(ends[0][:, None] - ends[1][None, :], axis=2).max()


for tip in (old_tip, 0.004 * unit(0.5), 0.006 * unit(-0.9)):
    assert abs(folded_separation(tip) - separation(tip)) < 1e-10
pull_vector = -(grip_a + grip_b) / grip_distance
for deg in (-55, -20, 0, 35, 58):
    k = np.radians(deg)
    assert abs(release_per_pull(k) - pull_vector @ unit(k)) < 1e-5
for deg in (-80, 70, 90):        # outside the window the release is larger
    k = np.radians(deg)
    assert release_per_pull(k) > pull_vector @ unit(k) + 0.01

# ---- Integral identity for W, and its small-angle form
for terms in (film, general):
    for th, phi in ((0.3, 1.4), (1.3, 0.2), (2.0, 4.1)):
        integral = quad(lambda s: stiff(s, terms) * np.sin(phi - s), th, phi)[0]
        assert abs(integral - lacking(phi, th, terms)) < 1e-8
    for th in (0.2, 1.45):
        d = 1e-3
        mean_w = (lacking(th + d, th, terms) + lacking(th - d, th, terms)) / 2
        assert abs(mean_w / (d * d / 2) - stiff(th, terms)) < 1e-3

# ---- Curvature of the polar curve r = 1/Gamma from three nearby points
for th in (0.2, 0.9, 1.45, 2.7):
    d = 1e-3
    p0, p1, p2 = [unit(x) / gam(x, general) for x in (th - d, th, th + d)]
    sides = [np.linalg.norm(v) for v in (p1 - p0, p2 - p1, p2 - p0)]
    circle = 2 * cross2(p1 - p0, p2 - p1) / np.prod(sides)
    g, g1 = gam(th, general), gam(th, general, 1)
    formula = g**3 * stiff(th, general) / (g * g + g1 * g1)**1.5
    assert abs(circle - formula) < 1e-4


# ---- Scans over force directions: threshold force is Gamma/cos(phi - psi)
def threshold(grid, psi, values):
    c = np.cos(grid - psi)
    return np.where(c > 1e-3, values / np.where(c > 1e-3, c, 1.0), np.inf)


def local_minima(f):
    return (f < np.roll(f, 1)) & (f <= np.roll(f, -1))


grid = np.radians(np.arange(0, 360, 0.1))
h_grid = grid[1] - grid[0]
values = gam(grid, general)
s_fd = values + (np.roll(values, 1) - 2 * values + np.roll(values, -1)) / h_grid**2
slack = np.abs(np.diff(s_fd)).max() * 1.01      # one grid step of S
assert values.min() > 0 and s_fd.min() < -10 * slack
for psi in np.radians(np.arange(0, 360, 0.5)):
    found = local_minima(threshold(grid, psi, values))
    assert found.any() and s_fd[found].min() > -slack

local_limit = 0.5 * np.arccos(-1 / (3 * aniso))
global_limit = np.arcsin(np.sqrt((1 - aniso) / (2 * aniso)))
force_double = 2 * gamma0 * np.sqrt(2 * aniso * (1 - aniso))

values = gam(grid, film)
selected = []
for psi in np.radians(np.append(np.arange(0, 360, 0.5), 89.99)):
    best = grid[np.argmin(threshold(grid, psi, values))]
    selected.append(np.arcsin(abs(np.sin(best))))
global_scan = np.degrees(max(selected))
assert abs(global_scan - np.degrees(global_limit)) < 0.15

fine = np.radians(np.arange(0, 360, 0.05))
values = gam(fine, film)
largest = 0.0
for psi in np.radians(np.linspace(90, 100, 2001)):
    hit = fine[local_minima(threshold(fine, psi, values))]
    hit = hit[hit < np.pi / 2]
    if hit.size:
        largest = max(largest, hit.max())
local_scan = np.degrees(largest)
# near the limit the angle varies as a square root of the force angle
assert -0.6 < local_scan - np.degrees(local_limit) < 0.06

# ---- Cheapest broken path whose mean direction is a forbidden one
forbidden = np.radians(75)
dirs = np.radians(np.arange(0, 360, 0.25))
lp = linprog(gam(dirs, film), A_eq=np.vstack([np.cos(dirs), np.sin(dirs)]),
             b_eq=unit(forbidden), bounds=(0, None), method="highs")
assert lp.success
assert abs(lp.fun / (force_double * np.sin(forbidden)) - 1) < 1e-4
used = lp.x > 1e-6
facet_angles = np.arcsin(np.abs(np.sin(dirs[used])))
assert np.all(np.abs(facet_angles - global_limit) < np.radians(0.5))
share_low = lp.x[used & (dirs < np.pi / 2)].sum()
share_high = lp.x[used & (dirs > np.pi / 2)].sum()

# ---- Film with the notch along the toughest direction, full release law
kinks = np.radians(np.arange(-115, 115.01, 0.05))
drive = np.array([release_per_pull(k) for k in kinks])
pulls = thickness * 1e3 * gam(np.pi / 2 - kinks, film) / drive
i_best = np.argmin(pulls)
pull_crit, kink_best = pulls[i_best], abs(kinks[i_best])
pull_straight = thickness * 1e3 * gam(np.pi / 2, film) / release_per_pull(0.0)
pull_formula = thickness * 1e3 * force_double / (2 * np.cos(alpha))
assert abs(pull_crit / pull_formula - 1) < 1e-4
assert abs(kink_best - (np.pi / 2 - global_limit)) < np.radians(0.3)
assert kink_best < alpha
excess = pull_straight / pull_crit - 1

# ---- Sizes of neglected effects, relative to the force on the tip
tip_force = 2 * pull_crit * np.cos(alpha)
bend_mod = young * thickness**3 / (12 * (1 - poisson**2))


def bend_energy(width):
    return quad(lambda q: np.sqrt(2 * bend_mod * width * pull_crit
                                  * (1 - np.cos(q))), 0, np.pi / 2)[0]


dw = 1e-4
bend_part = 2 * (bend_energy(flap_width + dw) - bend_energy(flap_width - dw)) \
    / (2 * dw) / tip_force
stretch_part = pull_crit**2 / (young * thickness * band_width) / tip_force
weight_part = density * thickness * flap_width**2 * constants.g / tip_force
gamma_best = float(gam(global_limit, film))
zone = young * gamma_best * 1e3 / yield_stress**2
new_tip = zone * unit(kink_best)
new_force = sum((new_tip - g) / np.linalg.norm(new_tip - g)
                for g in (grip_a, grip_b))
force_turn = np.degrees(np.arctan2(new_force[1], new_force[0]))
assert bend_part + stretch_part + weight_part < excess
assert force_turn > 0            # force turns towards the chosen kink

f75 = balance_force(forbidden, film)
meta = np.radians(50)
w_meta = lacking(grid, meta, film)
assert stiff(meta, film) > 0 and w_meta.min() < 0
assert lacking(np.radians(65), forbidden, film) < 0
assert lacking(np.radians(85), forbidden, film) < 0

print("INPUTS (rough, oriented polypropylene film regime)")
print(f"thickness = {thickness*1e6:.0f} um; mean fracture energy = {gamma0:.1f} kJ/m2")
print(f"anisotropy a = {aniso:.2f}")
print(f"grip distance = {grip_distance*1e3:.0f} mm; alpha = {np.degrees(alpha):.0f} deg")
print(f"Young modulus = {young/1e9:.1f} GPa; Poisson ratio = {poisson:.1f}")
print(f"yield stress = {yield_stress/1e6:.0f} MPa; density = {density:.0f} kg/m3")
print(f"flap width = {flap_width*1e3:.0f} mm; load band = {band_width*1e3:.0f} mm")
print("ANGULAR LIMITS (from easy direction)")
print(f"local limit, formula = {np.degrees(local_limit):.2f} deg")
print(f"local limit, scan = {local_scan:.2f} deg")
print(f"global limit, formula = {np.degrees(global_limit):.2f} deg")
print(f"global limit, scan = {global_scan:.2f} deg")
for deg in (0, 50, 75, 90):
    r = np.radians(deg)
    print(f"theta = {deg} deg: Gamma = {gam(r, film):.3f}, "
          f"Gamma+Gamma'' = {stiff(r, film):.3f} kJ/m2")
print("FORBIDDEN DIRECTION 75 deg")
print(f"balancing force F = {np.linalg.norm(f75):.3f} kJ/m2 "
      f"at {np.degrees(np.arctan2(f75[1], f75[0])):.2f} deg")
for deg in (65, 85):
    print(f"W at {deg} deg = {lacking(np.radians(deg), forbidden, film):.4f} kJ/m2")
print(f"faceted path cost = {lp.fun:.3f} kJ/m2 of straight length")
print(f"facet lengths per unit straight length = {share_low:.3f}, {share_high:.3f}")
print("LOCALLY ALLOWED, GLOBALLY EXCLUDED DIRECTION 50 deg")
print(f"lowest W = {w_meta.min():.3f} kJ/m2 "
      f"at {np.degrees(grid[np.argmin(w_meta)]):.1f} deg")
print("NOTCH ALONG 90 deg")
print(f"force at double contact = {force_double:.3f} kJ/m2")
print(f"Gamma in selected direction = {gamma_best:.3f} kJ/m2")
print(f"selected kink = +/-{np.degrees(kink_best):.2f} deg from notch")
print(f"critical pull P, full release law = {pull_crit:.4f} N")
print(f"critical pull P, formula = {pull_formula:.4f} N")
print(f"pull for straight tearing = {pull_straight:.4f} N")
print(f"straight pull exceeds critical pull by {100*excess:.1f} %")
print("NEGLECTED EFFECTS (relative to tip force)")
print(f"bending of both flaps, pull spread over flap width = {100*bend_part:.2f} %")
print(f"stretching in load bands = {100*stretch_part:.2f} %")
print(f"weight of one flap = {100*weight_part:.2f} %")
print(f"process zone length scale = {zone*1e3:.2f} mm")
print(f"turn of F over that advance, towards kink = {force_turn:.2f} deg")
print("tests ok")
```

Printed output:

```
INPUTS (rough, oriented polypropylene film regime)
thickness = 50 um; mean fracture energy = 10.0 kJ/m2
anisotropy a = 0.60
grip distance = 100 mm; alpha = 60 deg
Young modulus = 2.0 GPa; Poisson ratio = 0.3
yield stress = 100 MPa; density = 900 kg/m3
flap width = 100 mm; load band = 1 mm
ANGULAR LIMITS (from easy direction)
local limit, formula = 61.87 deg
local limit, scan = 61.35 deg
global limit, formula = 35.26 deg
global limit, scan = 35.30 deg
theta = 0 deg: Gamma = 4.000, Gamma+Gamma'' = 28.000 kJ/m2
theta = 50 deg: Gamma = 11.042, Gamma+Gamma'' = 6.874 kJ/m2
theta = 75 deg: Gamma = 15.196, Gamma+Gamma'' = -5.588 kJ/m2
theta = 90 deg: Gamma = 16.000, Gamma+Gamma'' = -8.000 kJ/m2
FORBIDDEN DIRECTION 75 deg
balancing force F = 16.338 kJ/m2 at 96.55 deg
W at 65 deg = -0.0667 kJ/m2
W at 85 deg = -0.0983 kJ/m2
faceted path cost = 13.384 kJ/m2 of straight length
facet lengths per unit straight length = 0.995, 0.678
LOCALLY ALLOWED, GLOBALLY EXCLUDED DIRECTION 50 deg
lowest W = -2.878 kJ/m2 at 142.6 deg
NOTCH ALONG 90 deg
force at double contact = 13.856 kJ/m2
Gamma in selected direction = 8.000 kJ/m2
selected kink = +/-54.75 deg from notch
critical pull P, full release law = 0.6928 N
critical pull P, formula = 0.6928 N
pull for straight tearing = 0.8000 N
straight pull exceeds critical pull by 15.5 %
NEGLECTED EFFECTS (relative to tip force)
bending of both flaps, pull spread over flap width = 2.13 %
stretching in load bands = 0.69 %
weight of one flap = 0.64 %
process zone length scale = 1.60 mm
turn of F over that advance, towards kink = 0.38 deg
tests ok
```
